# The upper bound on evanescent heat transmission between reciprocal passive plates

Two thick plates face each other across a vacuum gap $0<z<d$: plate 1 fills $z<0$ and is at temperature $T_1$, plate 2 fills $z>d$ and is at $T_2$. Each plate is non-magnetic and uniform in the plane, and responds locally with permittivity $\mathrm{diag}(\varepsilon_t,\varepsilon_t,\varepsilon_n)$, which may vary with depth. The tensor is symmetric, so the plates are reciprocal. Its imaginary parts are positive, so they are passive.

SI units are used. Fields are peak phasors varying as $e^{ikx-i\omega t}$, with $k>\omega/c$, so that in the gap they are evanescent with decay constant $\kappa=\sqrt{k^2-\omega^2/c^2}$. The two polarisations do not mix. Let $\psi$ stand for $E_y$ in s polarisation and for $H_y$ in p polarisation. In the gap

$$\psi=Ae^{-\kappa z}+Be^{\kappa z}.$$

The reflection amplitude of a plate is the ratio of reflected to incident $\psi$ at its surface. Hence $A=r_1B$ for a passive response of plate 1, and $B=r_2e^{-2\kappa d}A$ for plate 2.

## (a) Power carried by evanescent waves

**Find the energy flux in the gap. What does passivity demand of $r_1$ and $r_2$?**

**Solution.** In s polarisation, Faraday's law $\nabla\times\mathbf E=i\omega\mu_0\mathbf H$ gives $H_x=-\psi'/(i\omega\mu_0)$. The flux is

$$P_z=-\tfrac12\mathrm{Re}(E_yH_x^*)=\frac{\mathrm{Im}(\psi^*\psi')}{2\omega\mu_0}.$$

In p polarisation, $\nabla\times\mathbf H=-i\omega\varepsilon_0\mathbf E$ gives $E_x=\psi'/(i\omega\varepsilon_0)$, and $P_z=\tfrac12\mathrm{Re}(E_xH_y^*)$ has the same form with $\varepsilon_0$ for $\mu_0$. Write $\eta=\mu_0$ (s) or $\varepsilon_0$ (p). Now

$$\psi^*\psi'=\kappa\left(-|A|^2e^{-2\kappa z}+|B|^2e^{2\kappa z}+A^*B-AB^*\right).$$

The first two terms are real, and the last two equal $2i\,\mathrm{Im}(A^*B)$. Therefore

$$P_z=\frac{\kappa}{\omega\eta}\,\mathrm{Im}(A^*B).$$

One evanescent wave alone carries no power along $z$, however strong it is. Power needs both waves, with a phase difference that is not a multiple of $\pi$.

Inserting $B=r_2e^{-2\kappa d}A$ gives the power absorbed by plate 2,

$$P_z=\frac{\kappa}{\omega\eta}|A|^2e^{-2\kappa d}\,\mathrm{Im}\,r_2 .$$

For plate 1, $A=r_1B$ gives $P_z=-(\kappa/\omega\eta)|B|^2\,\mathrm{Im}\,r_1$, where the minus sign marks flow towards $-z$. Passive plates absorb, so $\mathrm{Im}\,r_1\ge0$ and $\mathrm{Im}\,r_2\ge0$. Nothing here requires $|r|\le1$. That restriction belongs to propagating waves, where $|r|^2$ is a ratio of powers.

## (b) Thermal emission of one plate

**Plate 1 is in local thermal equilibrium. Find the mean square amplitude $\langle|A_0|^2\rangle$ that it emits when plate 2 is absent.**

**Solution.** *Strength of the noise.* Let $\Theta(\omega,T)=\hbar\omega/(e^{\hbar\omega/k_BT}-1)$ be the mean thermal energy of an oscillator. The zero-point part is dropped because it cancels in the net exchange. Connect a resistor $R$ to an inductance $L$ and a capacitance $C$ in series, with weak damping and resonance at $\omega_0$. Let the resistor's noise voltage have mean square $gR\,df$ in the band $df=d\omega/2\pi$. Near resonance $|Z|^2\simeq R^2+4L^2(\omega-\omega_0)^2$, so the magnetic energy is

$$\frac L2\int\frac{d\omega}{2\pi}\frac{gR}{R^2+4L^2(\omega-\omega_0)^2}=\frac{gRL}{4\pi}\cdot\frac{\pi}{2RL}=\frac g8 .$$

The electric energy is equal to it, and equilibrium requires a total of $\Theta(\omega_0)$. Hence $g=4\Theta$. Integration with the full impedance at quality factor $10^4$ gives twice the magnetic energy as $1.0000\,\Theta$.

A small cell of the plate, of length $\ell$ and cross-section $s$, is a resistor with conductance $\sigma s/\ell$, where $\sigma=\omega\varepsilon_0\,\mathrm{Im}\,\varepsilon$. Its noise current has mean square $4\Theta\,df\,\sigma s/\ell$. Dividing by $s^2$ gives the mean square current density $4\sigma\Theta\,df/(s\ell)$, which is inversely proportional to the cell volume. In a local medium different cells are independent. A peak phasor has twice the mean square of the real signal. For one Fourier component $k$ in a plate of area $S$, therefore,

$$\langle j_m(z)j_n^*(z')\rangle=\frac{8\Theta\,df}{S}\,\omega\varepsilon_0\,\mathrm{Im}\,\varepsilon_m\,\delta_{mn}\,\delta(z-z').$$

*From current to emitted wave.* Let $(\mathbf e,\mathbf h)$ be a source-free field varying as $e^{-ikx}$, sent onto plate 1 from the gap with unit amplitude: $\psi_e=e^{\kappa z}+r_1e^{-\kappa z}$ for $z>0$. The plate is mirror-symmetric in $x$, so $r_1$ is the same for $-k$ and $k$. Maxwell's equations give

$$\nabla\cdot(\mathbf E\times\mathbf h-\mathbf e\times\mathbf H)=\mathbf h\cdot\nabla\times\mathbf E-\mathbf E\cdot\nabla\times\mathbf h-\mathbf H\cdot\nabla\times\mathbf e+\mathbf e\cdot\nabla\times\mathbf H=\mathbf e\cdot\mathbf j .$$

The magnetic terms cancel. The electric terms $i\omega\varepsilon_0(\mathbf E\cdot\varepsilon\mathbf e-\mathbf e\cdot\varepsilon\mathbf E)$ cancel because $\varepsilon$ is symmetric, which is where reciprocity enters. The factors $e^{\pm ikx}$ cancel too, and the fields vanish deep in the plate. Integration over $z$ leaves

$$(\mathbf E\times\mathbf h-\mathbf e\times\mathbf H)_z\big|_{z=0^+}=\int_{-\infty}^0\mathbf e\cdot\mathbf j\,dz .$$

In p polarisation the emitted wave $H_y=A_0e^{-\kappa z}$ has $E_x=-\kappa A_0/(i\omega\varepsilon_0)$, while $h_y=1+r_1$ and $e_x=\kappa(1-r_1)/(i\omega\varepsilon_0)$. The left side is

$$-\frac{\kappa A_0}{i\omega\varepsilon_0}\left[(1+r_1)+(1-r_1)\right]=-\frac{2\kappa A_0}{i\omega\varepsilon_0}.$$

In s polarisation $H_x=\kappa A_0/(i\omega\mu_0)$, $e_y=1+r_1$ and $h_x=-\kappa(1-r_1)/(i\omega\mu_0)$. The left side, $-E_yh_x+e_yH_x$, is $2\kappa A_0/(i\omega\mu_0)$. In both cases

$$|A_0|=\frac{\omega\eta}{2\kappa}\left|\int\mathbf e\cdot\mathbf j\,dz\right| .$$

*From loss to reflection.* Averaging over the noise gives

$$\langle|A_0|^2\rangle=\left(\frac{\omega\eta}{2\kappa}\right)^2\frac{8\Theta\,df}{S}\int\omega\varepsilon_0\sum_m\mathrm{Im}\,\varepsilon_m|e_m|^2\,dz .$$

Half of this integral is the power that the field $\mathbf e$ loses in the plate, which by part (a) is $\kappa\,\mathrm{Im}\,r_1/(\omega\eta)$. The integral is therefore $2\kappa\,\mathrm{Im}\,r_1/(\omega\eta)$, and

$$\langle|A_0|^2\rangle=\frac{4\omega\eta}{\kappa}\,\mathrm{Im}\,r_1\,\frac{\Theta\,df}{S}.$$

The plate emits into an evanescent channel in proportion to how well it absorbs from it.

## (c) The transmission of a channel

**Bring plate 2 back and find the net heat flux.**

**Solution.** The outgoing amplitude is the emission plus the reflection of the returning wave, $A=A_0+r_1B$, with $B=r_2e^{-2\kappa d}A$. Solving,

$$A=\frac{A_0}{1-r_1r_2e^{-2\kappa d}} .$$

The linear equation is solved directly. A sum over successive reflections would diverge when $|r_1r_2|e^{-2\kappa d}>1$, which can happen here. Inserting $\langle|A|^2\rangle$ in the absorbed power of part (a), the factors $\kappa/\omega\eta$ cancel, and plate 2 receives $\mathcal T\,\Theta(\omega,T_1)\,df/S$ per unit area, with

$$\mathcal T=\frac{4\,\mathrm{Im}\,r_1\,\mathrm{Im}\,r_2\,e^{-2\kappa d}}{|1-r_1r_2e^{-2\kappa d}|^2}.$$

This is symmetric in the two plates, so the reverse flow has the same $\mathcal T$. Replacing $\sum_{\mathbf k}$ by $S\int d^2k/(2\pi)^2$, the evanescent flux is

$$q=\int_0^\infty\frac{d\omega}{2\pi}\left[\Theta(\omega,T_1)-\Theta(\omega,T_2)\right]\int_{k>\omega/c}\frac{d^2k}{(2\pi)^2}\sum_{s,p}\mathcal T .$$

A direct calculation tests this. Noise currents were placed in every cell of one layered plate, Maxwell's equations were solved on a grid, and the loss in the other plate was summed without using any reflection amplitude. For $k=3\omega/c$ and $\kappa d=1.131$ the p amplitudes of the plates are $r_1=2.420+4.439i$ and $r_2=3.838+5.444i$. The direct sum gives $\mathcal T=0.614177$, and so does the formula. In s polarisation both give $2.8143\times10^{-5}$.

The numerator alone, which would be the answer if the returning wave were ignored, is 10.06 in the p case. It cannot be a probability.

## (d) The bound

**Prove that $0\le\mathcal T\le1$, and find when $\mathcal T=1$.**

**Solution.** Put $a=r_1e^{-\kappa d}$ and $b=r_2e^{-\kappa d}$, so that $\mathcal T=4\,\mathrm{Im}\,a\,\mathrm{Im}\,b/|1-ab|^2$. Expand two squares:

$$|1-ab|^2=1-2\,\mathrm{Re}(ab)+|ab|^2,\qquad |1-ab^*|^2=1-2\,\mathrm{Re}(ab^*)+|ab|^2 .$$

Since $\mathrm{Re}(ab^*)-\mathrm{Re}(ab)=2\,\mathrm{Im}\,a\,\mathrm{Im}\,b$, subtraction gives

$$|1-ab|^2-|1-ab^*|^2=4\,\mathrm{Im}\,a\,\mathrm{Im}\,b .$$

Dividing by $|1-ab|^2$,

$$1-\mathcal T=\frac{|1-ab^*|^2}{|1-ab|^2}\ge0 .$$

The denominator does not vanish for lossy plates: $ab=1$ would mean $b=a^*/|a|^2$, hence $\mathrm{Im}\,b=-\mathrm{Im}\,a/|a|^2<0$, against part (a). If either $\mathrm{Im}\,r$ vanishes, $\mathcal T=0$, except when both vanish and $ab=1$, where the limit depends on the ratio of the two small imaginary parts. Small material loss does not by itself make $\mathrm{Im}\,r$ small: for $\omega/c<k<\sqrt\varepsilon\,\omega/c$ the wave propagates inside a thick dielectric and carries power away from the surface (frustrated total reflection), so $\mathrm{Im}\,r$ stays finite as $\mathrm{Im}\,\varepsilon\to0$ and $\mathcal T$ can be close to one in a narrow gap. Passivity also makes the numerator of $\mathcal T$ non-negative, so $\mathcal T\ge0$. This completes the proof.

The assumptions play different parts. The upper bound is an identity for complex numbers. Passivity makes $\mathcal T$ non-negative and finite; if one plate amplified, $\mathcal T$ would be negative and no probability. Reciprocity was used in part (b) to turn emission into absorption, and the inequality itself does not rest on it. If the plates mixed s and p, the scalar $r$ would become a matrix, and this proof would not apply as it stands.

Equality requires $ab^*=1$, that is

$$|r_1||r_2|=e^{2\kappa d},\qquad \arg r_1=\arg r_2 .$$

Two limits show what happens on either side. For $|ab|\ll1$ the denominator is close to one and $\mathcal T\simeq4\,\mathrm{Im}\,a\,\mathrm{Im}\,b$, the single-pass product. For $|ab|\gg1$ the denominator is close to $|ab|^2$, and

$$\mathcal T\simeq\frac{4\sin(\arg r_1)\sin(\arg r_2)}{|a||b|} ,$$

so at fixed phases stronger reflection then *lowers* the transmission.

## (e) Large fields, bounded flux

**For identical plates at $\mathcal T=1$, how strong is the wave leaving plate 1, and why does it carry no more heat?**

**Solution.** Measure the outgoing intensity by the dimensionless

$$F=\frac{\kappa S\langle|A|^2\rangle}{\omega\eta\,\Theta\,df}=\frac{4\,\mathrm{Im}\,r_1}{|1-ab|^2}.$$

For identical plates at matching, $r=e^{\kappa d}e^{i\theta}$ and $a=b=e^{i\theta}$. Then $|1-e^{2i\theta}|^2=4\sin^2\theta$, and

$$F=\frac{4e^{\kappa d}\sin\theta}{4\sin^2\theta}=\frac{e^{\kappa d}}{\sin\theta}.$$

The intensity is exponentially large in $\kappa d$. The returning wave at plate 1 is $B=re^{-2\kappa d}A=e^{-\kappa d}e^{i\theta}A$, smaller than $A$ by exactly the factor $e^{\kappa d}$. By part (a) the flux is set by $\mathrm{Im}(A^*B)=|A|^2e^{-\kappa d}\sin\theta$, and in units of $\Theta\,df/S$ it is $Fe^{-\kappa d}\sin\theta=1$. A large field multiplies a small one.

## (f) Silicon carbide plates 20 nm apart

**Take $\varepsilon(E)=\varepsilon_\infty\dfrac{E_{LO}^2-E^2-i\gamma E}{E_{TO}^2-E^2-i\gamma E}$ with $\varepsilon_\infty=6.7$, $E_{LO}=120$ meV, $E_{TO}=98$ meV, $\gamma=0.6$ meV, rough values for the cubic crystal. The plates are at 400 K and 300 K, with $d=20$ nm. Find the matched channel and the heat flux.**

**Solution.** Inside a uniform plate the p field decays with $q=\sqrt{k^2-\varepsilon\omega^2/c^2}$. Continuity of $H_y$ and of $H_y'/\varepsilon$ gives $\kappa(1-r)=(q/\varepsilon)(1+r)$, so $r=(\varepsilon\kappa-q)/(\varepsilon\kappa+q)$. Since $q^2=\kappa^2+(1-\varepsilon)\omega^2/c^2$, for $\kappa\gg\sqrt{|\varepsilon-1|}\,\omega/c$ we have $q\simeq\kappa$ and $r\simeq(\varepsilon-1)/(\varepsilon+1)$. This is largest near $\mathrm{Re}\,\varepsilon=-1$, the surface phonon, which lies at 117.37 meV. There $\mathrm{Im}\,\varepsilon=0.130$, and

$$r\simeq\frac{-2+0.130i}{0.130i}=1+\frac{2i}{0.130}\simeq1+15.4i .$$

The full expression gives $|r|=15.42$. For identical plates the phase condition of part (d) holds automatically, so $\mathcal T=1$ along the whole curve $|r|=e^{\kappa d}$ in the $(\omega,\kappa)$ plane. At the surface-phonon energy matching occurs at $\kappa d=\ln15.42=2.736$, or $\kappa=2.736/20=0.137$ nm$^{-1}$. At this fixed photon energy:

| $\kappa d$ | single-pass product | $\mathcal T$ | $F$ |
|---|---|---|---|
| 0.5 | 349 | 0.044 | 0.0079 |
| 1.0 | 128 | 0.116 | 0.056 |
| 2.0 | 17.3 | 0.606 | 2.15 |
| 2.736 | 3.98 | 1 | 15.5 |
| 4.0 | 0.318 | 0.273 | 52.9 |
| 6.0 | 0.0058 | 0.0058 | 61.4 |

In the first row the single-pass product is 349, yet 4% is transmitted; the strong-reflection limit of part (d) gives $4/(15.4^2e^{-1})\simeq0.046$. In the last row plate 1 radiates almost as if alone, with $F$ close to $4\,\mathrm{Im}\,r=61.6$, and the single-pass product is accurate. The strongest outgoing wave in the table accompanies the smallest transmission.

Integrated over energy and $\kappa$, the evanescent flux is $3.4\times10^5$ W/m$^2$, or 34 W/cm$^2$, with about 1% of it in s polarisation. Its spectrum peaks at the surface phonon. Blackbodies at these temperatures would exchange 992 W/m$^2$, about 345 times less. No channel breaks the bound: the largest $\mathcal T$ on the integration grid is 1.000000. The excess comes from the number of channels, since $k$ is no longer confined below $\omega/c$. Where $r$ depends on frequency alone, $\mathcal T$ depends on $\kappa$ through $x=\kappa d$, so $\int\kappa\,d\kappa\,\mathcal T=d^{-2}\int x\,dx\,\mathcal T$ and this part of the flux grows as $1/d^2$ when the gap shrinks, as long as the local permittivity holds.

**How far the model can be trusted.** Holding two extended plates parallel at 20 nm is demanding, and the calculation assumes a perfectly uniform gap. A gap smaller by 1 nm raises the flux by 10.6%, close to $(20/19)^2-1=10.8\%$. Supports and dust that bridge the gap would add conduction not counted here. The phonon data matter as much: doubling $\gamma$ in both plates raises the flux by 21%, and lowering the hot plate's phonon energies by 0.3 meV, which detunes the pair, reduces it by 7%. The other effects sized are small:

- The matched $\kappa$ is 2% of $\pi/a$ for a lattice constant $a=0.44$ nm, but that ratio alone does not establish a local permittivity: below $E_{LO}$ the surface mode can launch short LO waves, an extra loss to be compared with $\mathrm{Im}\,\varepsilon=0.130$. A simple model with $\omega^2=\omega_{LO}^2-\beta^2q^2$, $\hbar\beta$ between 3 and 10 meV nm, and no normal ionic polarisation at the surface adds 0.02 to 0.06 to that loss. It lowers $|r|$ from 15.4 to between 13.5 and 10.4, but raises the flux by only 1 to 3%.
- Each plate, if 0.5 mm thick and conducting 300 W/(m K), drops 0.6 K, so the two together take 1.1 K of the 100 K difference.
- Nitrogen at $10^{-5}$ Torr carries about 0.16 W/m$^2$.
- $10^{16}$ carriers per cm$^3$ of mass $0.4\,m_e$ change $\varepsilon$ at the surface phonon by about 0.0025, against $\mathrm{Im}\,\varepsilon=0.130$. Their absorption at a few meV is not included in the flux and is not sized here.
- An electron 4 eV below the top of the vacuum barrier tunnels with a probability of about $10^{-178}$. Thermal excitation over the barrier is likelier, but at 400 K its Boltzmann factor is still only about $10^{-50}$.

With such rough inputs the flux is best quoted as $3$ to $4\times10^5$ W/m$^2$, since doubling $\gamma$ alone takes it to $4.1\times10^5$ W/m$^2$. The bound on each channel does not depend on these values. The remaining figures are in the numerical output.

## Calculated quantities

```
Circuit energy / Theta (quality factor 10000): 1.0000
Noise-current test: k = 3.0 w/c, kappa*d = 1.131
 p: r1 = 2.420+4.439j, r2 = 3.838+5.444j, single-pass 10.06
 p: T direct 0.614177, T formula 0.614177
 p: surface field^2 direct 0.87362, formula 0.87362
 s: r1 = -0.057+0.008j, r2 = -0.063+0.008j, single-pass 2.812e-05
 s: T direct 2.8143e-05, T formula 2.8143e-05
 s: surface field^2 direct 0.011142, formula 0.011142
SiC model (rough): eps_inf 6.7, LO 120.0 meV, TO 98.0 meV, damping 0.6 meV
Plates at 400 K and 300 K, gap 20 nm
Surface-phonon energy 117.37 meV, Im eps there 0.1300
r at matching 0.998+15.388j, |r| = 15.420
Matching at kappa*d = 2.7357, kappa = 0.1368 /nm
kappa*d  single-pass product   T          outgoing intensity F
 0.500           349          0.044496    0.007854
 1.000        128.23           0.11647    0.055919
 2.000        17.348           0.60645      2.1517
 2.736        3.9833                 1      15.453
 4.000       0.31772           0.27283      52.853
 6.000     0.0058192         0.0058024      61.372
Largest T on the whole grid: 1.000000
Evanescent flux p 3.384e+05 W/m2, s 4.23e+03 W/m2
Total evanescent 3.427e+05 W/m2 = 34.3 W/cm2
Grid change of the flux 0.000 %
Spectral peak 117.36 meV
Propagating flux 854 W/m2, blackbody 992.3 W/m2
Evanescent / blackbody 345
Neglected effects (rough inputs):
 hot plate phonons lowered 0.3 meV: flux -6.7 %
 damping doubled in both plates: flux +20.8 %
 gap smaller by 1 nm: flux +10.6 %
 matching kappa / zone edge (pi/0.44 nm): 0.0192
 temperature drop in 0.5 mm plate, 300 W/(m K): 0.571 K
 nitrogen at 1e-05 Torr: 0.16 W/m2
 free carriers 1e+16 /cm3, mass 0.4 m_e: |change of eps| 0.0025
 electron tunnelling, 4.0 eV barrier: factor 10^-178
```
